# The fastest spinodal-dewetting wavelength of a molten metal film: a numerical check

```python
# Result under test: a liquid film of thickness h with van der Waals energy per
# area phi(h) = -A/(12 pi h^2), A > 0, surface tension gamma and viscosity mu has
# its fastest-growing ripple at wavelength h^2 sqrt(16 pi^3 gamma/A), with growth
# rate A^2/(48 pi^2 mu gamma h^5), in the long-wave (lubrication) limit.
# k is the ripple wavenumber. The copper example is computed in atomic units.
import numpy as np
from numpy.polynomial import Polynomial
from numpy.polynomial.hermite_e import hermegauss
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

pi = np.pi


def best_wavelength(A, gamma, h):
    return h**2 * np.sqrt(16 * pi**3 * gamma / A)


def best_rate(A, gamma, h, mu):
    return A**2 / (48 * pi**2 * mu * gamma * h**5)


def vdw_energy(h, A):
    return -A / (12 * pi * h**2)


def argmax(function, low, high):
    found = minimize_scalar(lambda x: -function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-8 * high})
    return found.x


# ---- nonlinear film equation, spectral derivatives, phi' by complex step ----
def film_velocity(h, length, A, gamma, mu):
    waves = 2j * pi * np.fft.fftfreq(h.size, length / h.size)

    def slope(f):
        return np.fft.ifft(waves * np.fft.fft(f)).real

    tiny = 1e-30
    vdw_pressure = vdw_energy(h + 1j * tiny, A).imag / tiny
    pressure = vdw_pressure - gamma * slope(slope(h))
    return slope(h**3 / (3 * mu) * slope(pressure))


def measured_rate(k, A, gamma, h, mu):
    ripple = np.cos(2 * pi * np.arange(16) / 16)
    size = 1e-5 * h
    velocity = film_velocity(h + size * ripple, 2 * pi / k, A, gamma, mu)
    return 2 * np.mean(velocity * ripple) / size


def check_fastest(A, gamma, h, mu):
    scale = np.sqrt(A / gamma) / h**2
    k = argmax(lambda q: measured_rate(q, A, gamma, h, mu),
               0.05 * scale, 0.39 * scale)
    assert abs(2 * pi / k / best_wavelength(A, gamma, h) - 1) < 1e-3
    peak = measured_rate(k, A, gamma, h, mu)
    assert abs(peak / best_rate(A, gamma, h, mu) - 1) < 1e-5
    return 2 * pi / k


for case in [(1.0, 1.0, 1.0, 1.0), (0.3, 2.0, 1.7, 0.6), (5.0, 0.7, 2.5, 3.0)]:
    check_fastest(*case)
# opposite sign of A: every ripple decays
assert all(measured_rate(k, -1.0, 1.0, 1.0, 1.0) < 0 for k in (0.05, 0.2, 0.4))

# ---- many seeded modes evolve together: which one wins? ----
box, points, seed = 180.0, 128, 1e-6
x = np.arange(points) * box / points
phases = np.random.default_rng(3).uniform(0, 2 * pi, 16)
start = 1 + seed * sum(np.cos(2 * pi * n * x / box + phases[n])
                       for n in range(1, 16))
duration = 6 / best_rate(1, 1, 1, 1)
run = solve_ivp(lambda t, h: film_velocity(h, box, 1.0, 1.0, 1.0),
                (0, duration), start, method="Radau", rtol=1e-9, atol=1e-11,
                t_eval=[duration])
assert run.success
spectrum = 2 * np.abs(np.fft.rfft(run.y[:, -1])) / points
winner = 1 + int(np.argmax(spectrum[1:]))
assert winner == round(box / best_wavelength(1, 1, 1))
winner_rate = np.log(spectrum[winner] / seed) / duration
assert abs(winner_rate / best_rate(1, 1, 1, 1) - 1) < 0.01


# ---- cutoff from the energy of a rippled film with its full surface area ----
def excess_energy(k, A=1.0, gamma=1.0, h=1.0, size=1e-3):
    angle = 2 * pi * np.arange(64) / 64
    area = np.sqrt(1 + (size * k * np.sin(angle))**2)
    rippled = vdw_energy(h + size * np.cos(angle), A) + gamma * area
    return np.mean(rippled) - vdw_energy(h, A) - gamma


cutoff = brentq(excess_energy, 0.1, 1.0)
assert abs(2 * pi / cutoff * np.sqrt(2) / best_wavelength(1, 1, 1) - 1) < 1e-4


# ---- flux across a film of unit depth and viscosity (variational solution) ----
# u'' - inertia*u = -push, u'(1) = stress, u(0) = slip*u'(0)
def flux(push, stress=0.0, slip=0.0, inertia=0.0):
    i = np.arange(0 if slip else 1, 9)
    I, J = np.meshgrid(i, i, indexing="ij")
    matrix = I * J / np.maximum(I + J - 1, 1) + inertia / (I + J + 1)
    if slip:
        matrix[0, 0] += 1 / slip
    return np.linalg.solve(matrix, push / (i + 1) + stress) @ (1 / (i + 1))


assert abs(flux(1.0) - 1 / 3) < 1e-7
assert abs(flux(0.0, stress=1.0) - 1 / 2) < 1e-7
assert abs(flux(1.0, slip=0.4) - (1 + 3 * 0.4) / 3) < 1e-7


# inertia: rate depends on itself through the mobility (phi'' = -2, gamma = 1)
def inertial_rate(k, heavy=50.0):
    drive = k**2 * (2 - k**2)
    return brentq(lambda s: s - flux(1.0, inertia=heavy * s) * drive,
                  0, 1, xtol=1e-14)


k_inertial = argmax(inertial_rate, 0.3, 1.35)
assert abs(k_inertial - 1) < 1e-3            # same place as without inertia
assert inertial_rate(1.0) < 0.9 * flux(1.0)  # but clearly slower

# surface stress from heating that depends on thickness
for heating in (-0.5, 0.3):
    k_heated = argmax(lambda k: k**2 * (flux(0.0, stress=heating)
                                        + flux(1.0) * (2 - k**2)), 0.1, 1.55)
    assert abs(k_heated**2 - (1 + 3 * heating / (2 * 2))) < 1e-3


# ---- Stokes flow without the long-wave approximation; q = k h ----
# vertical velocity w: w'''' - 2q^2 w'' + q^4 w = 0, w(0) = w'(0) = 0
def stokes_mobility(q):
    columns, tops = [], []
    for second, third in ((1.0, 0.0), (0.0, 1.0)):
        c = [0.0, 0.0, second, third]
        for n in range(20):
            c.append((2 * q**2 * (n + 2) * (n + 1) * c[n + 2] - q**4 * c[n])
                     / ((n + 4) * (n + 3) * (n + 2) * (n + 1)))
        w = Polynomial(c)
        columns.append([w.deriv(2)(1) + q**2 * w(1),
                        w.deriv(3)(1) - 3 * q**2 * w.deriv(1)(1)])
        tops.append(w(1))
    weights = np.linalg.solve(np.array(columns).T, [0.0, q**2])
    return -weights @ np.array(tops)


assert abs(stokes_mobility(0.01) / (0.01**2 / 3) - 1) < 1e-3

# ---- speed limit of a hole edge that collects the film it sweeps ----
# scaled momentum balance: d(X v)/dt = 1, limit speed 1
edge = solve_ivp(lambda t, y: [y[1] / y[0], 1.0], (0, 5), [0.1, 0.0],
                 rtol=1e-9, atol=1e-11)
edge_speed = edge.y[1] / edge.y[0]
assert edge_speed.max() < 1 + 1e-6 and edge_speed[-1] > 0.99

# ---- copper example: rough inputs, converted to atomic units ----
# A = 2 eV is on the high side: Lifshitz estimates give 1.6-1.8 eV for a
# free-standing film and 1.1-1.3 eV on silica, so the wavelength and growth
# time below come out too small.
hartree = sc.value("Hartree energy")
bohr = sc.value("Bohr radius")
time_unit = sc.value("atomic unit of time")
eV = sc.e / hartree
nm = 1e-9 / bohr
second = 1 / time_unit
pascal_second = bohr**3 / (hartree * time_unit)
kg_per_m3 = bohr**3 / sc.m_e
meter = 1 / bohr
light = sc.c * meter / second
kelvin = sc.k / hartree

A_eV, gamma_eV, h_nm, mu_mPas, rho_gcc = 2.0, 8.0, 3.0, 4.0, 8.0
T_K, plasma_eV, spacing_nm, angle_deg = 1400.0, 11.0, 0.25, 120.0
gamma_slope_eV = -0.001
A, gamma, h = A_eV * eV, gamma_eV * eV / nm**2, h_nm * nm
mu, rho = mu_mPas * 1e-3 * pascal_second, rho_gcc * 1e3 * kg_per_m3

wavelength = best_wavelength(A, gamma, h)
numeric_wavelength = check_fastest(A, gamma, h, mu)
rate = best_rate(A, gamma, h, mu)
k_best = 2 * pi / wavelength
stiffness = A / (2 * pi * h**4)              # minus phi''
numeric_stiffness = -(vdw_energy(h * 1.001, A) - 2 * vdw_energy(h, A)
                      + vdw_energy(h * 0.999, A)) / (0.001 * h)**2
assert abs(numeric_stiffness / stiffness - 1) < 1e-4

# finite kh
q_cut = np.sqrt(stiffness / gamma) * h
q_stokes = argmax(lambda q: stokes_mobility(q) * (q_cut**2 - q**2),
                  0.2 * q_cut, 0.99 * q_cut)
stokes_shift = k_best * h / q_stokes - 1

# inertia and gravity
inertia_number = rho * rate * h**2 / mu
gravity_ratio = rho * sc.g * meter / second**2 / stiffness

# retardation: free-standing plasma-model film, Lifshitz energy at zero kelvin
plasma = plasma_eV * eV
nodes, weights = np.polynomial.legendre.leggauss(240)
nodes, weights = (nodes + 1) / 2, weights / 2
mapped, stretch = nodes / (1 - nodes), weights / (1 - nodes)**2


def lifshitz_stiffness(thickness, speed):
    xi = (plasma * mapped)[:, None]
    k = (mapped / thickness)[None, :]
    eps = 1 + (plasma / xi)**2
    outside = np.sqrt(k**2 + (xi / speed)**2)
    inside = np.sqrt(k**2 + eps * (xi / speed)**2)
    total = 0
    for reflect in ((eps * outside - inside) / (eps * outside + inside),
                    (outside - inside) / (outside + inside)):
        echo = reflect**2 * np.exp(-2 * inside * thickness)
        total = total + 4 * inside**2 * echo / (1 - echo)**2
    area = np.outer(plasma * stretch, stretch / thickness)
    return np.sum(area * k * total) / (4 * pi**2)


reflect_squared = 1 / (1 + 2 * mapped**2)**2
trilog = sum(reflect_squared**n / n**3 for n in range(1, 500))
A_model = 3 / (4 * pi) * plasma * np.sum(stretch * trilog)
instant = lifshitz_stiffness(h, np.inf)
assert abs(instant / (A_model / (2 * pi * h**4)) - 1) < 2e-3
retarded_ratio = lifshitz_stiffness(h, light) / instant
retarded_shift = 1 / np.sqrt(retarded_ratio) - 1

# thermal roughness: capillary modes in a square of side one wavelength
n_max = int(wavelength / (2 * spacing_nm * nm))
n = np.arange(-n_max, n_max + 1)
n_squared = (n[:, None]**2 + n[None, :]**2).astype(float)
n_squared[n_max, n_max] = np.inf
roughness = np.sqrt(T_K * kelvin / (4 * pi**2 * gamma) * np.sum(1 / n_squared))
z, wz = hermegauss(20)
thermal_ratio = np.sum(wz * (1 + roughness / h * z)**-4) / np.sum(wz)
thermal_shift = 1 / np.sqrt(thermal_ratio) - 1

# heating gradient dT/dh that would lengthen the wavelength by 5 percent if it
# were the same for every ripple; sideways heat conduction in copper evens out
# short ripples more, so this gradient at the fastest wave gives only about
# 0.5-1.5 percent
gamma_slope = gamma_slope_eV * eV / nm**2    # per kelvin
gradient = (1 / 1.05**2 - 1) * 2 * h * stiffness / (3 * gamma_slope)

# hole edge
edge_limit = np.sqrt(gamma * (1 - np.cos(np.radians(angle_deg))) / (rho * h))
swept = edge_limit / rate

print("Liquid copper film, rough inputs (A high, so wavelength and time low)")
print(f"Hamaker constant A: {A_eV:.1f} eV")
print(f"surface tension: {gamma_eV:.1f} eV/nm^2")
print(f"film thickness: {h_nm:.1f} nm")
print(f"viscosity: {mu_mPas:.1f} mPa s")
print(f"density: {rho_gcc:.1f} g/cm^3")
print(f"temperature: {T_K:.0f} K")
print("Main results")
print(f"minus phi'': {stiffness / eV * nm**4:.5f} eV/nm^4")
print(f"fastest wavenumber: {k_best * nm:.5f} 1/nm")
print(f"fastest wavelength, formula: {wavelength / nm:.1f} nm")
print(f"same, converted: {wavelength / nm * 10:.0f} angstrom")
print(f"same, from film equation: {numeric_wavelength / nm:.1f} nm")
print(f"cutoff wavelength: {wavelength / np.sqrt(2) / nm:.1f} nm")
print(f"growth time 1/rate: {1e6 / (rate * second):.2f} microseconds")
for other in (2.0, 5.0):
    lam = best_wavelength(A, gamma, other * nm) / nm
    tau = 1e6 / (best_rate(A, gamma, other * nm, mu) * second)
    print(f"h = {other:.0f} nm: wavelength {lam:.1f} nm, "
          f"growth time {tau:.2f} microseconds")
for other in (1.0, 3.0):
    lam = best_wavelength(other * eV, gamma, h) / nm
    print(f"A = {other:.0f} eV, h = 3 nm: wavelength {lam:.1f} nm")
print("Mode competition, scaled units (A = gamma = h = mu = 1)")
print(f"box / fastest wavelength: {box / best_wavelength(1, 1, 1):.2f}")
print(f"winning number of waves in box: {winner}")
print(f"its rate / predicted peak rate: "
      f"{winner_rate / best_rate(1, 1, 1, 1):.4f}")
print("Some neglected effects, 3 nm film (electron confinement not estimated)")
print(f"k h at fastest wave: {k_best * h:.4f}")
print(f"wavelength change, finite k h: {100 * stokes_shift:.3f} percent")
print(f"inertia number rho*rate*h^2/mu: {inertia_number:.1e}")
print(f"gravity / van der Waals stiffness: {gravity_ratio:.1e}")
print(f"plasma energy used for retardation: {plasma_eV:.1f} eV")
print(f"A of free-standing plasma film: {A_model / eV:.2f} eV")
print(f"retarded / instant stiffness: {retarded_ratio:.3f}")
print(f"wavelength change, retardation: {100 * retarded_shift:.1f} percent")
print(f"shortest half-wave for roughness: {spacing_nm:.2f} nm")
print(f"thermal roughness (rms): {roughness / nm:.3f} nm")
print(f"wavelength change, roughness: {100 * thermal_shift:.2f} percent")
print(f"d(gamma)/dT used: {gamma_slope_eV:.4f} eV/(nm^2 K)")
print(f"dT/dh (same at all k) for +5 percent wavelength: {gradient * nm:.2f} K/nm")
print(f"contact angle used: {angle_deg:.0f} degrees")
print(f"hole-edge speed limit: {edge_limit * second / meter:.0f} m/s")
print(f"edge travel limit in one growth time: {swept / meter * 1e3:.2f} mm")
print(f"edge time over one wavelength, at least: "
      f"{wavelength / edge_limit / second * 1e9:.2f} ns")
print("every check passed")
```

It prints:

```
Liquid copper film, rough inputs (A high, so wavelength and time low)
Hamaker constant A: 2.0 eV
surface tension: 8.0 eV/nm^2
film thickness: 3.0 nm
viscosity: 4.0 mPa s
density: 8.0 g/cm^3
temperature: 1400 K
Main results
minus phi'': 0.00393 eV/nm^4
fastest wavenumber: 0.01567 1/nm
fastest wavelength, formula: 400.9 nm
same, converted: 4009 angstrom
same, from film equation: 400.9 nm
cutoff wavelength: 283.5 nm
growth time 1/rate: 5.75 microseconds
h = 2 nm: wavelength 178.2 nm, growth time 0.76 microseconds
h = 5 nm: wavelength 1113.7 nm, growth time 73.92 microseconds
A = 1 eV, h = 3 nm: wavelength 567.0 nm
A = 3 eV, h = 3 nm: wavelength 327.3 nm
Mode competition, scaled units (A = gamma = h = mu = 1)
box / fastest wavelength: 8.08
winning number of waves in box: 8
its rate / predicted peak rate: 0.9996
Some neglected effects, 3 nm film (electron confinement not estimated)
k h at fastest wave: 0.0470
wavelength change, finite k h: 0.099 percent
inertia number rho*rate*h^2/mu: 3.1e-06
gravity / van der Waals stiffness: 1.2e-10
plasma energy used for retardation: 11.0 eV
A of free-standing plasma film: 1.62 eV
retarded / instant stiffness: 0.985
wavelength change, retardation: 0.7 percent
shortest half-wave for roughness: 0.25 nm
thermal roughness (rms): 0.132 nm
wavelength change, roughness: -0.97 percent
d(gamma)/dT used: -0.0010 eV/(nm^2 K)
dT/dh (same at all k) for +5 percent wavelength: 0.73 K/nm
contact angle used: 120 degrees
hole-edge speed limit: 283 m/s
edge travel limit in one growth time: 1.63 mm
edge time over one wavelength, at least: 1.42 ns
every check passed
```
